**Displacement-limited time step for a 10 keV silicon recoil**

The program evaluates the limit Δt ≤ d√(m/(2E)), where m is the atomic mass, E the recoil's kinetic energy and d the largest permitted displacement. For silicon at 10 keV and d = 0.05 Å, it gives 0.0191 fs. It asserts that this law agrees with relativistic kinematics at four energies, and that an integrated trajectory with a repelling neighbour reaches the displacement limit at the predicted time. For isolated-pair collisions at three impact parameters, it asserts that no sampled displacement exceeds d by more than a fraction U₀/E, where U₀ is the head-on pair energy at the start. This is about twice the excess that energy conservation allows. It also compares the head-on closest approach from energy conservation with the integrated trajectory. The velocity Verlet runs show a temporary energy error of about 26 eV at the full step, and the program asserts that the peak error falls by a factor of about four when a much smaller step is halved. The displacement rule therefore sets the initial step but does not by itself ensure an accurate close collision.

## Verification by program

```python
# Result under test: a silicon recoil of kinetic energy E moves at most d in
# one time step if dt <= d*sqrt(m/(2E)); for 10 keV and 0.05 angstrom this
# is near 0.019 fs.
# Symbols: m atomic mass, E kinetic energy, d displacement limit, v speed,
# dt time step, U pair energy, r separation, b impact parameter.
# Working units: angstrom, fs, eV; mass is in eV fs^2/angstrom^2.
# Collisions use two isolated Si atoms and the ZBL repulsive potential.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

mass_u = 28.085
mass_kg = mass_u * const.atomic_mass
mass = mass_kg * 1e10 / const.e
energy = 1.0e4
limit = 0.05
separation = 2.4
temperature = 300.0
step_cap = 1.0
duration = 2.0


def step_formula(kinetic):
    return limit * np.sqrt(mass / (2 * kinetic))


def relativistic_speed(kinetic):
    """Speed in angstrom/fs from the relativistic kinetic energy in eV."""
    gamma = 1 + kinetic * const.e / (mass_kg * const.c**2)
    return const.c * np.sqrt(1 - gamma**-2) * 1e-5


speed = np.sqrt(2 * energy / mass)
step = step_formula(energy)

# Speed and step law against relativistic kinematics in SI units.
energies = [1e4, 1e3, 1e2, 1e1]
for kinetic in energies:
    reference = limit / relativistic_speed(kinetic)
    assert abs(step_formula(kinetic) / reference - 1) < 1e-6
assert abs(step - 0.019) < 0.0005
assert relativistic_speed(energy) * 0.019 < limit
assert relativistic_speed(energy) * 0.020 > limit

# Energy at which the displacement rule reaches the chosen step cap.
cap_energy = mass * (limit / step_cap)**2 / 2
cap_reference = brentq(
    lambda x: limit / relativistic_speed(x) - step_cap, 0.1, 100)
assert abs(cap_energy / cap_reference - 1) < 1e-6

thermal_speed = np.sqrt(3 * const.k * temperature / mass_kg) * 1e-5
assert thermal_speed < 0.01 * speed

# ZBL universal potential for two silicon atoms.
charge = 14
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10
bohr = const.physical_constants["Bohr radius"][0] * 1e10
screening = 0.88534 * bohr / (2 * charge**0.23)
weights = np.array([0.18175, 0.50986, 0.28022, 0.02817])
decays = np.array([3.19980, 0.94229, 0.40290, 0.20162])


def pair_energy(r):
    terms = weights * np.exp(-decays * r / screening)
    return coulomb * charge**2 / r * terms.sum()


def pair_force(r):
    terms = weights * np.exp(-decays * r / screening)
    return coulomb * charge**2 * (
        terms.sum() / r**2 + (decays * terms).sum() / (screening * r))


for r in (0.2, 0.8, 2.4):
    h = 1e-5 * r
    slope = (pair_energy(r + h) - pair_energy(r - h)) / (2 * h)
    assert abs(-slope / pair_force(r) - 1) < 1e-6


def accelerations(positions):
    """Accelerations of recoil and target, from coordinates x1,y1,x2,y2."""
    difference = positions[2:] - positions[:2]
    r = np.linalg.norm(difference)
    target = pair_force(r) * difference / (r * mass)
    return np.concatenate((-target, target))


def equations(time, state):
    return np.concatenate((state[4:], accelerations(state[:4])))


def trajectory(b):
    start = np.array([0, 0, separation, b, speed, 0, 0, 0], dtype=float)
    result = solve_ivp(equations, (0, duration), start, method="DOP853",
                       rtol=1e-10, atol=1e-12, dense_output=True)
    assert result.success
    return result.sol


initial_pair_energy = pair_energy(separation)
impact_parameters = [0.0, 0.1, 0.3]
paths = [trajectory(b) for b in impact_parameters]

# First time at which the interacting recoil has really moved by the limit.
limit_time = brentq(
    lambda t: np.linalg.norm(paths[0](t)[:2]) - limit, 0.001, 0.05)
assert abs(limit_time / step - 1) < 1e-5

# No atom moves appreciably farther in any later interval of equal length.
largest_moves = []
times = np.linspace(0, duration - step, 2000)
for path in paths:
    change = path(times + step)[:4] - path(times)[:4]
    recoil_move = np.hypot(change[0], change[1]).max()
    target_move = np.hypot(change[2], change[3]).max()
    largest = max(recoil_move, target_move)
    assert largest <= limit * (1 + initial_pair_energy / energy)
    largest_moves.append(largest)

# Closest approach from energy conservation and from the trajectory.
closest = brentq(
    lambda r: pair_energy(r) - energy / 2 - initial_pair_energy, 0.05, 1)
samples = paths[0](np.linspace(0, duration, 4001))
distances = np.hypot(samples[2] - samples[0], samples[3] - samples[1])
assert abs(distances.min() - closest) < 1e-4


def verlet_errors(dt):
    """Peak and final absolute total-energy errors, head-on collision."""
    x = np.array([0, 0, separation, 0], dtype=float)
    v = np.array([speed, 0, 0, 0], dtype=float)
    a = accelerations(x)
    initial = energy + initial_pair_energy
    errors = []
    for _ in range(int(np.ceil(duration / dt))):
        x = x + v * dt + a * dt**2 / 2
        new_a = accelerations(x)
        v = v + (a + new_a) * dt / 2
        a = new_a
        total = mass * np.dot(v, v) / 2
        total += pair_energy(np.linalg.norm(x[2:] - x[:2]))
        errors.append(abs(total - initial))
    return max(errors), errors[-1]


divisors = [1, 8, 16]
errors = [verlet_errors(step / divisor) for divisor in divisors]
error_ratio = errors[1][0] / errors[2][0]
assert 3.5 < error_ratio < 4.5
assert errors[0][0] > 10 * errors[1][0]

print(f"Silicon atomic mass: {mass_u:.3f} u")
print(f"Silicon atomic mass: {mass_kg:.5e} kg")
print(f"Recoil kinetic energy: {energy / 1000:.1f} keV")
print(f"Recoil kinetic energy: {energy * const.e:.5e} J")
print(f"Displacement limit: {limit:.3f} angstrom")
print(f"Recoil speed: {speed * 1e5:.5e} m/s")
print(f"Recoil speed: {speed:.4f} angstrom/fs")
print(f"Recoil speed / speed of light: {speed * 1e5 / const.c:.3e}")
print(f"Limiting initial time step: {step:.5f} fs")
print(f"Limiting initial time step: {step * 1e-15:.4e} s")
for trial in (0.019, 0.020):
    print(f"Move in {trial:.3f} fs: {speed * trial:.5f} angstrom")
print(f"Temperature for comparison: {temperature:.0f} K")
print(f"Thermal rms speed: {thermal_speed:.5f} angstrom/fs")
print(f"Thermal move in limiting step: {thermal_speed * step:.2e} angstrom")
for kinetic in energies:
    print(f"Permitted step at {kinetic:.0f} eV: "
          f"{step_formula(kinetic):.4f} fs")
print(f"Chosen step cap: {step_cap:.1f} fs")
print(f"Energy where cap takes over: {cap_energy:.3f} eV")
print(f"Initial longitudinal separation: {separation:.1f} angstrom")
print(f"Initial head-on pair energy: {initial_pair_energy:.3f} eV")
print(f"Time to move the limit with neighbour: {limit_time:.6f} fs")
print(f"Relative change due to neighbour: {limit_time / step - 1:.1e}")
for b, largest in zip(impact_parameters, largest_moves):
    print(f"Largest move per step, impact parameter {b:.1f} angstrom: "
          f"{largest:.6f} angstrom")
print(f"Head-on closest approach: {closest:.4f} angstrom")
print(f"Displacement limit / closest approach: {limit / closest:.3f}")
for divisor, (peak, final) in zip(divisors, errors):
    print(f"Verlet step {step / divisor:.6f} fs: peak energy error "
          f"{peak:.4f} eV, final error {final:.2e} eV")
print(f"Peak error ratio on halving the small step: {error_ratio:.3f}")
print("tests ok")
```

Running it gives:

```
Silicon atomic mass: 28.085 u
Silicon atomic mass: 4.66362e-26 kg
Recoil kinetic energy: 10.0 keV
Recoil kinetic energy: 1.60218e-15 J
Displacement limit: 0.050 angstrom
Recoil speed: 2.62125e+05 m/s
Recoil speed: 2.6212 angstrom/fs
Recoil speed / speed of light: 8.744e-04
Limiting initial time step: 0.01907 fs
Limiting initial time step: 1.9075e-17 s
Move in 0.019 fs: 0.04980 angstrom
Move in 0.020 fs: 0.05242 angstrom
Temperature for comparison: 300 K
Thermal rms speed: 0.00516 angstrom/fs
Thermal move in limiting step: 9.85e-05 angstrom
Permitted step at 10000 eV: 0.0191 fs
Permitted step at 1000 eV: 0.0603 fs
Permitted step at 100 eV: 0.1907 fs
Permitted step at 10 eV: 0.6032 fs
Chosen step cap: 1.0 fs
Energy where cap takes over: 3.639 eV
Initial longitudinal separation: 2.4 angstrom
Initial head-on pair energy: 0.918 eV
Time to move the limit with neighbour: 0.019075 fs
Relative change due to neighbour: 2.7e-06
Largest move per step, impact parameter 0.0 angstrom: 0.050001 angstrom
Largest move per step, impact parameter 0.1 angstrom: 0.050000 angstrom
Largest move per step, impact parameter 0.3 angstrom: 0.050000 angstrom
Head-on closest approach: 0.1794 angstrom
Displacement limit / closest approach: 0.279
Verlet step 0.019075 fs: peak energy error 26.2744 eV, final error 8.05e-04 eV
Verlet step 0.002384 fs: peak energy error 0.4547 eV, final error 1.25e-05 eV
Verlet step 0.001192 fs: peak energy error 0.1136 eV, final error 3.13e-06 eV
Peak error ratio on halving the small step: 4.002
tests ok
```
